# Three pictures of superlattice transport as limits of one Green's function

Consider a superlattice with hopping energy 5 meV between neighbouring wells, scattering width 1 meV and period 10 nm, its electrons held at 20 K. At 1 kV/cm the miniband formula gives the current of the full model to about 0.5 %, and the Wannier-Stark hopping formula is 99 % too high. At 8 kV/cm, with all else fixed, the hopping formula is 3 % too high and the miniband formula 18 % too low. Yet for hopping, width and field drop all equal to 5 meV, at 300 K and low filling, the miniband and sequential-tunnelling formulas both agree with the full model to within 2 %, although neither has its usual small parameter. Why do the pictures part in some cases and not in others?

## The model

Each well has one level. Neighbouring wells are coupled by $-T$ with $T>0$, and the level drops by $a=eFd$ per period $d$ in the direction $+m$ in which the field pushes electrons ($e>0$, $F$ the field strength in this expression alone). Tunnelling conserves the in-plane momentum $k$. With energy $\varepsilon=E-E_k$ measured from the level of well 0,

$$H=-a\,\hat m-T(S+S^\dagger),$$

where $S$ shifts a state by one well. Energies are in meV.

Scattering is local: an electron leaves any well at rate $\Gamma/\hbar$ and is replaced from a thermal distribution belonging to that well. Hence $\Sigma^r=-i\Gamma/2$, and for well $l$, whose chemical potential is $\mu-la$, $\Sigma^<_l=i\Gamma f(E+la)$. By translation symmetry each well exchanges no net particles with its bath, but it does give up energy. The bath temperature is imposed.

Summing the occupation over in-plane states, with density of states $\rho$ including spin, gives

$$F(\varepsilon)=\rho\int_0^\infty\! dE_k\,f(\varepsilon+E_k)=\rho\,kT\ln\!\left(1+e^{(\mu-\varepsilon)/kT}\right).$$

From here on $F(\varepsilon)$ is this function, and $kT$ is the thermal energy, not a product with the hopping.

## From the Green's function to the current

Let $\varphi_m=G^r_{m0}(\varepsilon)$ be the amplitude in well $m$ due to a source in well 0. It obeys $(\varepsilon-H+i\Gamma/2)\varphi=\delta_{m0}$. Multiply row $m$ by $2\varphi_m^*$ and take the imaginary part. With $j_m=2T\,\mathrm{Im}(\varphi_m^*\varphi_{m+1})$, the flux from $m$ to $m+1$, this gives

$$j_m-j_{m-1}+\Gamma|\varphi_m|^2=-2\delta_{m0}\,\mathrm{Im}\,\varphi_0 .$$

Now multiply by $m$ and sum. The source term drops out, and $\sum_m m(j_m-j_{m-1})=-\sum_m j_m$, so

$$\sum_m j_m=\Gamma\sum_m m|\varphi_m|^2 .$$

The Keldysh equation $G^<=G^r\Sigma^<G^a$ gives each source the strength $\Gamma f$. The flux through one barrier from all sources equals the flux through all barriers from one source, because the ladder repeats. Therefore

$$J=\frac e\hbar\int\!\frac{d\varepsilon}{2\pi}\,F(\varepsilon)\,\Gamma^2\sum_m m\,|G^r_{m0}(\varepsilon)|^2. \qquad (1)$$

The current is the rate of injection times the mean distance, counted in wells, travelled between injection and loss.

To evaluate (1), use the eigenstates of $H$. The Bessel recurrence $J_{n-1}(x)+J_{n+1}(x)=(2n/x)J_n(x)$ with $x=2T/a$ shows that the amplitudes $J_{\nu-m}(x)$ have energy $-\nu a$: the hopping term gives $-a(\nu-m)$, which adds to $-am$. These are the Wannier-Stark states. Write $g_\nu=1/(\varepsilon+\nu a+i\Gamma/2)$. Then

$$G^r_{m0}=\sum_\nu J_{\nu-m}J_\nu\,g_\nu .$$

The position operator is $\hat m=-[H+T(S+S^\dagger)]/a$. Since $S$ moves Wannier-Stark state $\nu$ to $\nu+1$, $\hat m$ has diagonal elements $\nu$ and elements $-T/a$ between neighbours. So

$$\sum_m m|G^r_{m0}|^2=\sum_\nu \nu J_\nu^2|g_\nu|^2-\frac{2T}{a}\sum_\nu J_\nu J_{\nu+1}\mathrm{Re}(g_\nu^*g_{\nu+1}).$$

The first sum comes from populations, the second from coherences. In the first, put $\nu J_\nu=(T/a)(J_{\nu-1}+J_{\nu+1})$ and relabel one term:

$$\sum_\nu\nu J_\nu^2|g_\nu|^2=\frac Ta\sum_\nu J_\nu J_{\nu+1}\left(|g_\nu|^2+|g_{\nu+1}|^2\right).$$

The two sums combine into $(T/a)\sum_\nu J_\nu J_{\nu+1}|g_\nu-g_{\nu+1}|^2$, and $g_\nu-g_{\nu+1}=a\,g_\nu g_{\nu+1}$. With the spectral function $A(\varepsilon)=\Gamma/(\varepsilon^2+\Gamma^2/4)$,

$$J=\frac e\hbar\,Ta\sum_\nu J_\nu J_{\nu+1}\int\!\frac{d\varepsilon}{2\pi}A(\varepsilon+\nu a)A(\varepsilon+(\nu+1)a)F(\varepsilon). \qquad (2)$$

A direct matrix solution for a chain of 81 wells, with $(T,\Gamma,a)$ equal to (5, 5, 5), (5, 1, 8), (0.5, 4, 3) and (5, 2, 1) meV, $\mu=-6$ meV and 20 K, agrees with (2) to a relative $1.5\times10^{-11}$ at worst.

The overlap of two Lorentzians of full width $\Gamma$ a distance $a$ apart is $\int d\varepsilon\,AA'/2\pi=2\Gamma/(a^2+\Gamma^2)$, the same for every $\nu$. Let $\langle F\rangle_\nu$ be the average of $F$ with the normalized product as weight. Then

$$J=\frac e\hbar\,\frac{2Ta\Gamma}{a^2+\Gamma^2}\,\Phi,\qquad \Phi=\sum_\nu J_\nu J_{\nu+1}\langle F\rangle_\nu. \qquad (3)$$

The prefactor is the Esaki-Tsu dependence on field. In this model it belongs to no single picture: it is present for all $T$, $\Gamma$ and $a$. What changes between regimes is $\Phi$, the way the current samples the occupation.

## Three limits

**Miniband conduction.** Let $a$ and $\Gamma$ tend to zero at fixed $T$, $\mu$ and $kT$. Then $\langle F\rangle_\nu\to F(-\nu a)$. Since $J_\nu$ and $J_{\nu+1}$ are the amplitudes of state $\nu$ in wells 0 and $-1$, the sum is a matrix element, $\Phi\to\langle0|F(H)|{-1}\rangle$. The field hardly changes $H$ over the wells that matter, and plane waves give

$$\Phi_{\rm mb}=\int_{-\pi}^{\pi}\frac{dq}{2\pi}\cos q\;F(-2T\cos q).$$

This is the Boltzmann result. The equation $a\,\partial_q f=\Gamma(F-f)$ has Fourier components $f_h=\Gamma F_h/(\Gamma+iha)$. As $F(-2T\cos q)$ is even in $q$, $F_{\pm1}=\Phi_{\rm mb}$, and averaging the velocity factor gives

$$\int\!\frac{dq}{2\pi}\,2T\sin q\,f=iT(f_1-f_{-1})=\frac{2Ta\Gamma}{a^2+\Gamma^2}\,\Phi_{\rm mb}.$$

Bloch oscillation is therefore allowed within miniband theory: $a/\Gamma$ need not be small, provided $a$ and $\Gamma$ are each small enough for $\Phi$ to be close to $\Phi_{\rm mb}$.

**Wannier-Stark hopping.** Let $\Gamma\ll a$. The product of Lorentzians shrinks to two equal peaks, so $\langle F\rangle_\nu\to\frac12[F(-\nu a)+F(-(\nu+1)a)]$, and the prefactor tends to $2T\Gamma/a$. Collecting the terms that contain $F(-\nu a)$ and using the recurrence again,

$$J_{\rm WS}=\frac e\hbar\,\Gamma\,\frac Ta\sum_\nu F(-\nu a)J_\nu(J_{\nu-1}+J_{\nu+1})=\frac e\hbar\,\Gamma\sum_{\nu>0}\nu J_\nu^2\,[F(-\nu a)-F(\nu a)].$$

An electron in well 0 scatters into Wannier-Stark state $\nu$ at a rate proportional to $\Gamma J_\nu^2$ and leaves it, on average, from well $\nu$. Coherence between rungs has dropped out because the rungs are resolved. At finite $\Gamma$ the wells must also not be so empty that the Lorentzian tails reaching down to $\mu$ outweigh the two peaks.

**Sequential tunnelling.** Let $T$ be small against $\Gamma$ or against $a$. When $T\ll\Gamma$, expand (1) in $T$: the amplitude in well $\pm1$ is $-T$ times the product of the two uncoupled propagators. Hence

$$J_{\rm seq}=\frac e\hbar T^2\!\int\!\frac{d\varepsilon}{2\pi}A(\varepsilon)[A(\varepsilon+a)-A(\varepsilon-a)]F(\varepsilon).$$

Shifting $\varepsilon$ by $a$ in the second term gives

$$J_{\rm seq}=\frac e\hbar T^2\!\int\!\frac{d\varepsilon}{2\pi}A(\varepsilon)A(\varepsilon+a)[F(\varepsilon)-F(\varepsilon+a)].$$

When instead $T\ll a$, $x$ is small and (2) gives the same expression, because $J_0J_1\approx T/a$, $J_{-1}J_0\approx-T/a$ and the other products are of order $(T/a)^3$. This second route can fail when the well level is nearly empty: for $T=2$, $\Gamma=0.1$, $a=10$, $\mu=-15$ meV and 20 K the formula is 50 % too low. Above $\mu$, $F(-\nu a)$ grows as $e^{\nu a/kT}$ with $\nu$, which can outweigh the small coefficients of the deeper rungs.

## Why the pictures part

Suppose first that $F$ is linear over the energies that matter, as for strongly filled wells. The coefficients $J_\nu J_{\nu+1}$ change sign under $\nu\to-\nu-1$, so a constant contributes nothing. The weight of $\langle F\rangle_\nu$ is centred at $c_\nu=-(\nu+\frac12)a$, and

$$\sum_\nu c_\nu J_\nu J_{\nu+1}=\langle0|H|{-1}\rangle=-T .$$

Thus $\Phi=-TF'$ for any $T$, $\Gamma$ and $a$. The miniband integral gives $-TF'$ too, and so does the sequential formula, since $F(\varepsilon)-F(\varepsilon+a)=-aF'$. For linear $F$ both are exact within this model. Wannier-Stark hopping is not: with its simplified prefactor it is too large by a factor $(a^2+\Gamma^2)/a^2$.

The disagreement between miniband and sequential theory must therefore come from the departure of $F$ from a straight line. The quadratic term cancels by the same antisymmetry. For the cubic term write $\varepsilon=c_\nu+\delta$, so that $\langle\varepsilon^3\rangle_\nu=c_\nu^3+3c_\nu\langle\delta^2\rangle$, the odd powers of $\delta$ cancelling for symmetric energy limits. Two pieces are needed.

First, with $s^2=(a^2+\Gamma^2)/4$ the weight is proportional to $1/D$, where

$$D=(\delta^2+s^2)^2-a^2\delta^2 .$$

The substitution $\delta\to s^2/\delta$ turns $\int d\delta/D$ into $s^{-2}\int d\delta\,\delta^2/D$, so $\langle\delta^2\rangle=s^2$.

Second, $\sum_\nu c_\nu^3J_\nu J_{\nu+1}=\langle0|(H-a/2)^3|{-1}\rangle$. In this operator wells $-1$ and $0$ have energies $a/2$ and $-a/2$. Three hops can make one net step in three orders, giving $-3T^3$. One hop with two diagonal factors gives $-T(a^2/4-a^2/4+a^2/4)=-Ta^2/4$. The total is

$$-3T^3-\tfrac14Ta^2-\tfrac34T(a^2+\Gamma^2)=-T\left(3T^2+a^2+\tfrac34\Gamma^2\right).$$

With derivatives taken at the well level, the leading terms are

$$\Phi\simeq-T\left[F'+\frac{F'''}{6}\left(3T^2+a^2+\tfrac34\Gamma^2\right)\right]. \qquad (4)$$

Each picture keeps its own part of the bracket. Miniband theory keeps $3T^2$, since the average of $\cos q(-2T\cos q)^3$ is $-3T^3$. Sequential tunnelling, of lowest order in $T$, keeps $a^2+\frac34\Gamma^2$. Wannier-Stark hopping keeps $3T^2+a^2$. The three energies broaden the sampled occupation in three ways: by band dispersion, by the energy step between wells and by lifetime.

The fourth energy is $kT$. Since $F'=-\rho n$ with $n$ the Fermi occupation of the well level,

$$\frac{F'''}{F'}=\frac{(1-n)(1-2n)}{(kT)^2}.$$

If $T$, $a$ and $\Gamma$ are all well below $kT$, the correction in (4) is small and the miniband and sequential formulas agree, unless the well level is so empty that the Lorentzian tails reaching down to $\mu$ dominate. Equation (4) is an estimate for that case, not the start of a convergent series: the fourth moment of the Lorentzian product diverges. When $kT$ is not large against the other energies, (4) is no longer a reliable guide to the errors, and the formulas must be compared with (2) itself.

The 300 K result can now be read off. With $T=\Gamma=a=5$ meV, $\mu=-80$ meV and $kT\approx25.8$ meV, $n\approx0.043$ and $F'''/F'\approx1.3\times10^{-3}$ meV$^{-2}$. Miniband theory omits $(25+18.75)/6\approx7.3$ meV$^2$, or about 0.9 % of the current. Sequential theory omits $75/6=12.5$ meV$^2$, or about 1.6 %. The full calculation gives deficits of 0.94 % and 1.61 %. The hopping formula is 99 % too high, because $(a^2+\Gamma^2)/a^2=2$.

## Reading the cold examples

Return to $T=5$ meV, $\Gamma=1$ meV, $\mu=-6$ meV and 20 K, where $kT=1.72$ meV. At $a=1$ meV the hopping prefactor is again twice too large. Sequential theory is 81 % too low for another reason: it samples $F$ near the well level, where $n\approx0.03$, whereas the electrons sit near the miniband bottom 10 meV below.

Raising $a$ to 8 meV lowers the current density from $2.9\times10^4$ to $8.6\times10^3$ A/cm$^2$, a factor of 3.3. The Esaki-Tsu factor alone falls from $1/2$ to $8/65$, a factor of 4.1. So $\Phi$ has risen by about 22 %. Miniband theory cannot follow this rise, because $\Phi_{\rm mb}$ does not depend on field; that is its 18 % deficit. The rungs are now resolved, and hopping theory is the best of the three.

For $T=0.5$, $\Gamma=4$, $a=3$ and $\mu=-1$ meV, sequential tunnelling is within 0.2 %. Hopping is 173 % too high, close to the 178 % expected from $25/9$. The miniband formula is only 8 % too low, although no miniband is resolved. It has the exact prefactor, so its whole error is the difference between $\Phi_{\rm mb}$ and $\Phi$, which is 8 % for this filling and temperature.

For $T=\Gamma=a=5$ meV at 20 K and $\mu=-6$ meV, all three fail: miniband theory by $-11$ %, sequential by $-50$ % and hopping by $+91$ %.

The map in the numerical output is drawn for $T=5$ meV, $\mu=-6$ meV and 20 K, and accepts errors below 10 %. Miniband theory occupies the corner of small $a/T$ and $\Gamma/T$, hopping the side $\Gamma\ll a$, and sequential tunnelling the regions of large $a/T$ or large $\Gamma/T$. Hopping overlaps with miniband theory at $a=T$, $\Gamma=0.1T$, and with sequential tunnelling at $a=3T$, $\Gamma=0.1T$. The borders move with $\mu$ and $kT$.

## Beside a real superlattice

The parameters lie in the rough regime of GaAs/AlGaAs. With mass $0.067\,m_e$ and a 250 meV barrier, 8 nm wells and 2 nm barriers give a computed hopping of 6.5 meV, and 6 nm barriers give 0.60 meV, near the chosen 5 and 0.5 meV. These values use the well mass in the barrier too; a barrier mass of $0.092\,m_e$, closer to AlGaAs, lowers them to 5.2 and 0.31 meV. A width of 1 meV is on the clean side. The second-neighbour hopping of the strongly coupled structure, $-0.70$ meV, is 11 % of the first and is neglected here. It flattens the band bottom: at fixed density, 20 K and $\Gamma=1$ meV, the true band lowers the miniband current by about 13 % at $a=1$ meV and 25 % at $a=0.1$ meV. In the worked examples Zener tunnelling to the next miniband is negligible: a nearly-free-electron estimate gives at most about $10^{-7}$ per passage of the zone boundary. Thermal population is another matter: at 300 K the wide second miniband holds only 1 % of the electrons but, with the same $\Gamma$, adds about 10 % to the current, so the 2 % agreement at 300 K is a statement about the one-level model. At the largest field of the map, $a=50$ meV, the same estimate gives about 8 %, and at its largest width, $\Gamma=50$ meV, the broadening exceeds the 44 meV between the well level and the well bottom. Those outer edges of the map describe the one-level model, not this structure. Removing the unphysical source below the well bottom changes the current by at most 0.2 % in the four examples at 20 K, although constant $\Gamma$ makes the density itself diverge logarithmically; the densities used here are those of the sharp band.

The assumption most clearly broken is the fixed electron temperature. At 1 kV/cm each electron gains 6.5 meV/ps. The model hands this to a 20 K bath within $\hbar/\Gamma=0.66$ ps. If the thermal distribution itself loses energy to the lattice only in a finite time, it warms: a self-consistent balance gives about 60 K for 1 ps and about 200 K for 10 ps. To size the effect, compare the miniband current with $en(T/\hbar)$, $n$ now being the sheet density $2.75\times10^{10}$ cm$^{-2}$. The average of $F(-2T\cos q)$ over $q$ is $n$, so $\Phi_{\rm mb}$ is $n$ times the mean of $\cos q$ over the thermal distribution that feeds the wells (the driven electrons have a smaller mean, half as large at $a=\Gamma$). At $a=\Gamma$ the factor $2a\Gamma/(a^2+\Gamma^2)$ is 1, so the current is $en(T/\hbar)$ times that mean. Since $en(T/\hbar)=3.35\times10^4$ A/cm$^2$, the mean of $\cos q$ is $2.89/3.35\approx0.86$. For hot, dilute electrons the weight $e^{2T\cos q/kT}\approx1+(2T/kT)\cos q$ gives a mean of $T/kT$, about 0.19 at 300 K. Heating that far at fixed density and $\Gamma$ would cut the current of this model by a factor of about 4.5, or about 3 with the true bands of the layer structure. It needs an energy relaxation time between 10 and 30 ps; heating to 60 K cuts the current by only about 1.3.

The uniform field is also fragile. Where the current falls with field, a uniform field can break up into domains, and the charge of a single well shifts $a$ by about 4 meV, more than the whole drop per period at 1 kV/cm. The map therefore says which formula reproduces this model at a given local field and scattering width, for the hopping, chemical potential and electron temperature it was drawn for. Finding the local field and the electron temperature in a device is a separate problem.

## Values computed for the example and the checks

```
temperature 20 K, kT = 1.723 meV
mass 0.067 m_e, barrier height 250 meV
density of states 2.799e+10 per meV cm^2
worst chain/formula mismatch 1.5e-11
layers 8/2 nm: hopping 6.47 meV, 2nd-neighbour -0.701 meV
  well level 44.3 meV, gap to next miniband 75.9 meV
layers 8/6 nm: hopping 0.60 meV, 2nd-neighbour -0.008 meV
  well level 45.4 meV, gap to next miniband 114.0 meV
miniband: T=5.0 G=1.0 a=1.0 mu=-6.0 meV, d=10 nm
  field 1.00 kV/cm, J = 2.885e+04 A/cm^2, n = 2.75e+10 cm^-2
  errors %: miniband -0.5, WS hopping 99.3, sequential -80.8
  heating 6.54 meV/ps per electron, Zener probability 8.7e-56
  one well's charge shifts a by 3.83 meV (permittivity 13)
  removing source below well bottom: -0.00 % in J
Wannier-Stark: T=5.0 G=1.0 a=8.0 mu=-6.0 meV, d=10 nm
  field 8.00 kV/cm, J = 8642 A/cm^2, n = 2.75e+10 cm^-2
  errors %: miniband -18.2, WS hopping 3.0, sequential -28.1
  heating 15.7 meV/ps per electron, Zener probability 1.3e-07
  one well's charge shifts a by 3.83 meV (permittivity 13)
  removing source below well bottom: -0.04 % in J
sequential: T=0.5 G=4.0 a=3.0 mu=-1.0 meV, d=14 nm
  field 2.14 kV/cm, J = 642.5 A/cm^2, n = 2.24e+10 cm^-2
  errors %: miniband -8.0, WS hopping 172.7, sequential -0.2
  heating 0.538 meV/ps per electron, Zener probability 8.0e-82
  one well's charge shifts a by 4.36 meV (permittivity 13)
  removing source below well bottom: -0.03 % in J
intermediate: T=5.0 G=5.0 a=5.0 mu=-6.0 meV, d=10 nm
  field 5.00 kV/cm, J = 3.227e+04 A/cm^2, n = 2.75e+10 cm^-2
  errors %: miniband -11.1, WS hopping 90.9, sequential -50.2
  heating 36.6 meV/ps per electron, Zener probability 9.7e-12
  one well's charge shifts a by 3.83 meV (permittivity 13)
  removing source below well bottom: -0.17 % in J
intermediate at 300 K, mu = -80 meV: errors %
  miniband -0.94, WS hopping 99.2, sequential -1.61
map at 20 K, T=5, mu=-6 meV; letter = error below 10 %
M miniband, W Wannier-Stark hopping, S sequential
a/T \ G/T   0.1   0.3   1.0   3.0  10.0
     10.0   -WS   -WS   -WS   --S   --S
      3.0   -WS   -WS   --S   --S   --S
      1.0   MW-   MW-   ---   ---   --S
      0.3   M--   M--   M--   ---   --S
      0.1   M--   M--   M--   ---   --S
```
